# When a Polysilicon Gate Stops Screening a 50 meV Oxide Phonon: a program that tests the result

```python
"""
Result under test: a silicon gate has plasma energy equal to a phonon energy
hbar*w at the electron density n_c = eps0*eps_s*m_c*w^2/e^2. In a local gate,
electrons below n_c raise the phonon field in the channel. For phonon charge at
the gate/oxide interface the field ratio (with / without gate electrons) is
F = 1/(1 - (n/n_r)/(1+i*g)), n_r = n_c*(1+eps_in/eps_s), g = damping/w,
so that |F| < 1 only for n > 2*n_r, whatever g is.
eps_s, eps_ox: silicon and oxide electronic permittivity; m_c: conductivity mass;
eps_in: permittivity seen from the gate through the oxide; q: in-plane wavevector.
Thermal motion is sized with a kinetic response and specular surface reflection.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import wofz

e, m0, hbar, kB, eps0 = (const.e, const.m_e, const.hbar, const.k,
                         const.epsilon_0)
nm, cm3, meV = 1e-9, 1e6, 1e-3 * const.e

# Inputs: rough typical values
phonon = 50 * meV
eps_s, eps_ox, eps_ox_static = 11.7, 5.0, 20.0
m_long, m_trans = 0.92 * m0, 0.19 * m0
thickness = 3 * nm
gate_mobility = 100e-4
temperature = 300.0
sheet_density = 1e17
heavy_density = 1e20 * cm3
alpha = 0.5 / e

w = phonon / hbar
m_c = 3 / (1 / m_long + 2 / m_trans)
n_c = eps0 * eps_s * m_c * w**2 / e**2
gamma = e / (m_c * gate_mobility)
g = gamma / w

# Test: six valleys give an isotropic inverse mass equal to 1/m_c
inverse_mass = np.zeros((3, 3))
for axis in range(3):
    for direction in (-1, 1):
        u = np.zeros(3)
        u[axis] = direction
        inverse_mass += (np.eye(3) / m_trans
                         + (1 / m_long - 1 / m_trans) * np.outer(u, u)) / 6
assert np.allclose(inverse_mass * m_c, np.eye(3), atol=1e-12)


def sheet_oscillation_energy(density):
    """Plasma energy from the motion of charged sheets in a fixed background."""
    count, length = 40, 10 * nm
    rest = (np.arange(count) + 0.5) * length / count
    start = 0.05 * length / count * np.sin(np.pi * rest / length)
    x, v = rest + start, np.zeros(count)
    dt = 2 * np.pi / w / 2000

    def acceleration(pos):
        background = e * density * (2 * pos - length) / (2 * eps0 * eps_s)
        signs = np.sign(pos[:, None] - pos[None, :]).sum(axis=1)
        sheets = -e * density * length / count * signs / (2 * eps0 * eps_s)
        return -e * (background + sheets) / m_c

    a = acceleration(x)
    previous = start @ start
    for step in range(1, 4000):
        x = x + v * dt + 0.5 * a * dt**2
        a_new = acceleration(x)
        v = v + 0.5 * (a + a_new) * dt
        a = a_new
        overlap = (x - rest) @ start
        if overlap <= 0:
            quarter = dt * (step - 1 + previous / (previous - overlap))
            return const.h / (4 * quarter)
        previous = overlap
    raise RuntimeError("no oscillation found")


sheet_energy = sheet_oscillation_energy(n_c)
assert abs(sheet_energy / phonon - 1) < 1e-4


def eps_drude(density, g_value):
    return eps_s * (1 - density / n_c / (1 + 1j * g_value))


# Test: Drude response against the integrated motion of a driven electron
t_start = 40 * np.pi
times = np.linspace(t_start, t_start + 2 * np.pi, 2001)
drive = solve_ivp(lambda s, y: [-np.cos(s) - g * y[0]], (0, times[-1]), [0.0],
                  t_eval=times, rtol=1e-9, atol=1e-11)
velocity_amp = np.trapezoid(drive.y[0] * np.exp(1j * times), times) / np.pi \
    if hasattr(np, "trapezoid") else \
    np.trapz(drive.y[0] * np.exp(1j * times), times) / np.pi
displacement_amp = 1j * velocity_amp
assert abs(eps_s * (1 - displacement_amp) - eps_drude(n_c, g)) < 1e-4


def eps_input(q, t, eps_ch=eps_s):
    T = np.tanh(q * t)
    return eps_ox * (eps_ch + eps_ox * T) / (eps_ox + eps_ch * T)


def channel_potential(eps_g, q, t, z0, eps_ch=eps_s):
    """Channel potential of a unit charge sheet at z0, from matching alone."""
    p, P = np.exp(q * z0), np.exp(q * t)
    matrix = np.array([
        [1, -1, -1, 0, 0, 0],
        [eps_ch, -eps_ox, eps_ox, 0, 0, 0],
        [0, p, 1 / p, -p, -1 / p, 0],
        [0, eps_ox * p, -eps_ox / p, -eps_ox * p, eps_ox / p, 0],
        [0, 0, 0, P, 1 / P, -1],
        [0, 0, 0, eps_ox * P, -eps_ox / P, eps_g]], dtype=complex)
    return np.linalg.solve(matrix, np.array([0, 0, 0, 1, 0, 0]))[0]


def field_ratio(density, n_r, g_value):
    return 1 / (1 - density / n_r / (1 + 1j * g_value))


# Smallest wavevector for absorption by a channel electron of energy kT
k_start = np.sqrt(2 * m_trans * kB * temperature) / hbar
k_end = np.sqrt(2 * m_trans * (kB * temperature + phonon)) / hbar
q_ex = k_end - k_start
eps_in = eps_input(q_ex, thickness)
n_r = n_c * (1 + eps_in / eps_s)

# Crude model of the channel electrons: a cold, local sheet without loss.
# At this density they are degenerate, with q*v_F/w about 1.15, so their motion
# matters: the real permittivity is complex, with a positive real part.
eps_channel = eps_s - sheet_density * e**2 * q_ex / (eps0 * m_trans * w**2)
eps_in_channel = eps_input(q_ex, thickness, eps_channel)
n_r_channel = n_c * (1 + eps_in_channel / eps_s)

# Test: field ratio and the edge 2*n_r against the matching equations
for eps_ch, n_res in ((eps_s, n_r), (eps_channel, n_r_channel)):
    empty = channel_potential(eps_s, q_ex, thickness, thickness, eps_ch)
    for g_value in (0.1, g, 1.5):
        def ratio(density):
            return channel_potential(eps_drude(density, g_value), q_ex,
                                     thickness, thickness, eps_ch) / empty
        for density in (0.3 * n_c, n_c, 4 * n_c, heavy_density):
            assert abs(ratio(density) - field_ratio(density, n_res,
                                                    g_value)) < 1e-9
        edge = brentq(lambda s: abs(ratio(s * n_c)) - 1,
                      1.2 * n_res / n_c, 5 * n_res / n_c)
        assert abs(edge * n_c / (2 * n_res) - 1) < 1e-8

# Test: general source depth, and the raised field below n_c without loss
for q_t in (0.2, 0.8, 2.0):
    q = q_t / thickness
    for depth in (0.0, 0.3, 0.7, 1.0):
        z0 = depth * thickness
        T0 = np.tanh(q * (thickness - z0))
        empty = channel_potential(eps_s, q, thickness, z0)
        shape_empty = (eps_ox + eps_s * T0) / (eps_s + eps_input(q, thickness))
        for part in (0.2, 0.6, 0.99):
            eps_g = eps_drude(part * n_c, 0.0).real
            found = (channel_potential(eps_g, q, thickness, z0) / empty).real
            shape = (eps_ox + eps_g * T0) / (eps_g + eps_input(q, thickness))
            assert abs(found - shape / shape_empty) < 1e-9
            assert found > 1


def kinetic_response(s, g_value):
    """Response relative to static; s = K*v/w, with relaxation g_value."""
    x = (1 + 1j * g_value) / (np.sqrt(2) * s)
    W = 1 + 1j * np.sqrt(np.pi) * x * wofz(x)
    return (1 + 1j * g_value) * W / (1 + 1j * g_value * W)


# Test: kinetic response against the kinetic equation on a velocity grid
u = np.linspace(-9, 9, 601)
du = u[1] - u[0]
f0 = np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)
for s in (0.4, 0.9):
    operator = np.diag(-1j + 1j * s * u + g) - g * np.outer(f0, np.ones(601)) * du
    f1 = np.linalg.solve(operator, -1j * s * u * f0)
    assert abs(-f1.sum() * du - kinetic_response(s, g)) < 1e-6

nodes, weights = np.polynomial.legendre.leggauss(600)
theta = (nodes + 1) * np.pi / 4
theta_weights = weights * np.pi / 4


def eps_warm(density, q, T, freq=w):
    """Surface permittivity of a gate of warm electrons."""
    v = np.sqrt(kB * T / m_c)
    K = q / np.cos(theta)
    response = kinetic_response(K * v / freq, gamma / freq)
    wp2 = density * e**2 / (eps0 * eps_s * m_c)
    eps_bulk = eps_s * (1 + wp2 / (K * v)**2 * response)
    return 1 / (2 / np.pi * np.sum(theta_weights / eps_bulk))


def eps_static(density, q, T):
    kappa2 = density * e**2 / (eps0 * eps_s * kB * T)
    return eps_s * np.sqrt(1 + kappa2 / q**2)


def ratio_from_eps(eps_g, q):
    inner = eps_input(q, thickness)
    return abs((eps_s + inner) / (eps_g + inner))


# Test: static limit and long-wave limit of the warm gate
slow = eps_warm(n_c, q_ex, temperature, freq=1e-6 * w)
assert abs(slow / eps_static(n_c, q_ex, temperature) - 1) < 1e-4
q_long = 0.002 / nm
long_warm = ratio_from_eps(eps_warm(n_c, q_long, temperature), q_long)
long_local = ratio_from_eps(eps_drude(n_c, g), q_long)
assert abs(long_warm / long_local - 1) < 0.03

# Test: at n_c and below, the dynamic gate screens less than the static gate
for density in (1e18 * cm3, n_c):
    assert (ratio_from_eps(eps_warm(density, q_ex, temperature), q_ex)
            > ratio_from_eps(eps_static(density, q_ex, temperature), q_ex))

# Sizes of neglected effects
m_dos = (m_long * m_trans**2)**(1 / 3)
N_band = 12 * (m_dos * kB * temperature / (2 * np.pi * hbar**2))**1.5


def fermi_integral(power, eta):
    return quad(lambda y: y**power / (1 + np.exp(y - eta)), 0, 60)[0]


def energy_factor(density):
    eta = brentq(lambda h: N_band * 2 / np.sqrt(np.pi)
                 * fermi_integral(0.5, h) / density - 1, -10, 20)
    return fermi_integral(1.5, eta) / (1.5 * fermi_integral(0.5, eta))


a_kT = alpha * kB * temperature


def band_weight(y):
    return np.sqrt(y * (1 + a_kT * y)) * (1 + 2 * a_kT * y) * np.exp(-y)


band_mean = quad(lambda y: band_weight(y) * y * (1 + a_kT * y)
                 / (1 + 2 * a_kT * y)**2, 0, 60)[0] / quad(band_weight, 0, 60)[0]
mass_factor = 1.5 / band_mean
depletion = sheet_density / heavy_density
oxide_field = e * sheet_density / (eps0 * eps_ox_static)
v_thermal = np.sqrt(kB * temperature / m_c)

print(f"phonon energy = {phonon/meV:.1f} meV; angular frequency = {w:.3e} rad/s")
print(f"permittivity: silicon {eps_s}, oxide electronic {eps_ox}, "
      f"oxide static {eps_ox_static}")
print(f"masses: long {m_long/m0:.2f}, trans {m_trans/m0:.2f}, "
      f"conductivity {m_c/m0:.4f} m0")
print(f"oxide thickness = {thickness/nm:.1f} nm; temperature = {temperature:.0f} K")
print(f"n_c = {n_c/cm3:.3e} cm^-3 = {n_c:.3e} m^-3")
print(f"plasma energy at n_c from moving sheets = {sheet_energy/meV:.3f} meV")
print(f"gate mobility = {gate_mobility*1e4:.0f} cm2/Vs; "
      f"hbar*gamma = {hbar*gamma/meV:.1f} meV; g = {g:.3f}")
print(f"channel wavevectors: start {k_start*nm:.3f}, end {k_end*nm:.3f}, "
      f"q = {q_ex*nm:.3f} nm^-1")
print(f"q*t = {q_ex*thickness:.3f}; eps_in = {eps_in:.3f}")
print(f"n_r = {n_r/cm3:.3e} cm^-3; n_r/n_c = {n_r/n_c:.3f}")
print(f"edge 2*n_r = {2*n_r/cm3:.3e} cm^-3; 2*n_r/n_c = {2*n_r/n_c:.3f}")
print("|F| at q: local lossless, local damped, warm damped, warm static")
for label, density in (("1e18 cm^-3", 1e18 * cm3), ("n_c", n_c),
                       ("2*n_r", 2 * n_r)):
    values = (abs(field_ratio(density, n_r, 0)), abs(field_ratio(density, n_r, g)),
              ratio_from_eps(eps_warm(density, q_ex, temperature), q_ex),
              ratio_from_eps(eps_static(density, q_ex, temperature), q_ex))
    print(f"  {label}: " + ", ".join(f"{value:.3f}" for value in values))
heavy_energy = hbar * np.sqrt(heavy_density * e**2 / (eps0 * eps_s * m_c))
print(f"gate of {heavy_density/cm3:.0e} cm^-3: plasma energy = "
      f"{heavy_energy/meV:.1f} meV")
print(f"  local |F|: lossless {abs(field_ratio(heavy_density, n_r, 0)):.3f}, "
      f"damped {abs(field_ratio(heavy_density, n_r, g)):.3f}")
print("warm damped, local damped, warm static |F| at n_c for smaller q:")
for q_nm in (0.02, 0.05, 0.10):
    q = q_nm / nm
    print(f"  q = {q_nm:.2f} nm^-1: "
          f"{ratio_from_eps(eps_warm(n_c, q, temperature), q):.3f}, "
          f"{ratio_from_eps(eps_drude(n_c, g), q):.3f}, "
          f"{ratio_from_eps(eps_static(n_c, q, temperature), q):.3f}")
print(f"thermal speed = {v_thermal:.3e} m/s; q*v/w = {q_ex*v_thermal/w:.3f}")
print(f"warm damped |F| at n_c, same q, 400 K = "
      f"{ratio_from_eps(eps_warm(n_c, q_ex, 400.0), q_ex):.3f}")
print(f"degeneracy: mean energy/(1.5 kT) = {energy_factor(n_c):.3f} at n_c, "
      f"{energy_factor(2*n_r):.3f} at 2*n_r, {energy_factor(heavy_density):.3f} "
      "at 1e20 cm^-3")
print(f"nonparabolic band ({alpha*e:.1f} /eV) multiplies n_c by {mass_factor:.3f}")
print(f"crude cold-sheet channel, {sheet_density/1e4:.0e} cm^-2: eps_channel = "
      f"{eps_channel:.1f}, eps_in = {eps_in_channel:.2f}")
print(f"  edge 2*n_r in this crude model = {2*n_r_channel/cm3:.3e} cm^-3")
print(f"depletion width of the 1e20 cm^-3 gate = {depletion/nm:.2f} nm; "
      f"q*width = {q_ex*depletion:.3f}")
print(f"static oxide field = {oxide_field/1e8:.2f} MV/cm")
print("success")
```

Running it gives:

```
phonon energy = 50.0 meV; angular frequency = 7.596e+13 rad/s
permittivity: silicon 11.7, oxide electronic 5.0, oxide static 20.0
masses: long 0.92, trans 0.19, conductivity 0.2583 m0
oxide thickness = 3.0 nm; temperature = 300 K
n_c = 5.480e+18 cm^-3 = 5.480e+24 m^-3
plasma energy at n_c from moving sheets = 50.000 meV
gate mobility = 100 cm2/Vs; hbar*gamma = 44.8 meV; g = 0.896
channel wavevectors: start 0.359, end 0.615, q = 0.256 nm^-1
q*t = 0.768; eps_in = 5.945
n_r = 8.265e+18 cm^-3; n_r/n_c = 1.508
edge 2*n_r = 1.653e+19 cm^-3; 2*n_r/n_c = 3.016
|F| at q: local lossless, local damped, warm damped, warm static
  1e18 cm^-3: 1.138, 1.070, 1.015, 0.797
  n_c: 2.968, 1.402, 0.988, 0.510
  2*n_r: 1.000, 1.000, 0.592, 0.334
gate of 1e+20 cm^-3: plasma energy = 213.6 meV
  local |F|: lossless 0.090, damped 0.121
warm damped, local damped, warm static |F| at n_c for smaller q:
  q = 0.02 nm^-1: 1.301, 1.325, 0.064
  q = 0.05 nm^-1: 1.277, 1.344, 0.146
  q = 0.10 nm^-1: 1.212, 1.368, 0.257
thermal speed = 1.327e+05 m/s; q*v/w = 0.447
warm damped |F| at n_c, same q, 400 K = 0.955
degeneracy: mean energy/(1.5 kT) = 1.035 at n_c, 1.105 at 2*n_r, 1.605 at 1e20 cm^-3
nonparabolic band (0.5 /eV) multiplies n_c by 1.064
crude cold-sheet channel, 1e+13 cm^-2: eps_channel = -62.6, eps_in = 8.38
  edge 2*n_r in this crude model = 1.881e+19 cm^-3
depletion width of the 1e20 cm^-3 gate = 1.00 nm; q*width = 0.256
static oxide field = 0.90 MV/cm
success
```
